# Why Doubling Contact Length Need Not Halve Contact Resistance: a program that tests the result

```python
"""
Result under test: a contact of length L on a thin film has resistance
    R(L) = Z coth(L/lam),  lam = sqrt(rho_c/sheet),  Z = sheet*lam/width,
so doubling L leaves the fraction R(2L)/R(L) = (1 + tanh(L/lam)^2)/2.
sheet : film sheet resistance (ohm per square)
rho_c : specific contact resistivity (ohm nm^2 inside the program)
lam   : transfer length (nm);  width : contact width (nm)
The formulas are compared with resistor networks solved from Ohm's law and
current conservation. Neglected effects are sized with larger models.
Material parameters are rough typical values for Mo on a thin In2O3 film.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.linalg import solve_banded
from scipy.sparse import bmat, diags, identity, kron
from scipy.sparse.linalg import spsolve

sheet = 1.0e4            # ohm per square
rho_c_cm2 = 1.0e-6       # ohm cm^2
rho_c = rho_c_cm2 * 1e14  # ohm nm^2
width = 1000.0           # nm
film = 10.0              # film thickness, nm
mobility = 30.0          # cm^2/(V s)
mass_ratio = 0.2         # effective mass / electron mass
metal_resistivity = 1.0e-5   # ohm cm, thin Mo film
metal_thickness = 50.0       # nm
temperature = 300.0      # K
current = 1.0e-6         # A

lam = np.sqrt(rho_c / sheet)
Z = sheet * lam / width
cases = (0.2, 1.0, 3.0)


def coth_law(length):
    return Z / np.tanh(length / lam)


def doubling_law(x):
    return (1 + np.tanh(x)**2) / 2


def ladder(length, cells):
    """Unit current enters at the front edge; the metal is grounded.
    Returns resistance, node voltages and currents into the metal."""
    h = length / cells
    g_film = width / (sheet * h)
    g_contact = width * h / rho_c
    band = np.zeros((3, cells))
    band[0, 1:] = -g_film
    band[2, :-1] = -g_film
    band[1] = 2 * g_film + g_contact
    band[1, 0] -= g_film
    band[1, -1] -= g_film
    source = np.zeros(cells)
    source[0] = 1.0
    volts = solve_banded((1, 1), band, source)
    return volts[0] + 0.5 / g_film, volts, g_contact * volts


def chain(n):
    """Conductance matrix of n nodes joined in a line by unit conductors."""
    degree = np.full(n, 2.0)
    degree[0] = degree[-1] = 1.0
    off = -np.ones(n - 1)
    return diags([off, degree, off], [-1, 0, 1], format="csr")


def film_2d(length, step=1.0, lead=50.0):
    """Contact resistance with vertical current flow in the film resolved."""
    nx = int(round((lead + length) / step))
    nz = int(round(film / step))
    n_lead = int(round(lead / step))
    resistivity = sheet * film
    matrix = (kron(chain(nx), identity(nz))
              + kron(identity(nx), chain(nz))) * (width / resistivity)
    to_metal = np.zeros((nx, nz))
    to_metal[n_lead:, 0] = width * step / (rho_c + resistivity * step / 2)
    source = np.zeros((nx, nz))
    source[0, :] = 1.0 / nz
    volts = spsolve((matrix + diags(to_metal.ravel())).tocsc(),
                    source.ravel())
    front = volts[:nz].mean() + sheet * step / (2 * width)
    return front - sheet * lead / width


def metal_extra(length, metal_sheet, cells=600):
    """Added resistance when current leaves at the far end of the metal."""
    h = length / cells
    g_film = width / (sheet * h)
    g_metal = width / (metal_sheet * h)
    g_contact = width * h / rho_c
    link = g_contact * identity(cells)
    ground = np.zeros(cells)
    ground[-1] = 2 * g_metal
    matrix = bmat([[g_film * chain(cells) + link, -link],
                   [-link, g_metal * chain(cells) + link + diags(ground)]],
                  format="csc")
    source = np.zeros(2 * cells)
    source[0] = 1.0
    total = spsolve(matrix, source)[0] + 0.5 / g_film
    return total - ladder(length, cells)[0]


def diode_resistance(x, drive, sign):
    """Exponential interface law; drive = I*Z/(kT/e), sign = polarity.
    Returns resistance divided by Z."""
    def slope(s, y):
        return np.vstack((y[1], sign * np.expm1(sign * y[0])))

    def ends(a, b):
        return np.array([a[1] + drive, b[1]])

    s = np.linspace(0, x, 101)
    guess = drive * np.vstack((np.cosh(x - s), -np.sinh(x - s))) / np.sinh(x)
    answer = solve_bvp(slope, ends, s, guess, tol=1e-8, max_nodes=20000)
    assert answer.success
    return answer.sol(0.0)[0] / drive


print("Rough inputs, Mo on In2O3")
print(f"sheet resistance = {sheet:.0f} ohm/sq")
print(f"contact resistivity = {rho_c_cm2:.1e} ohm cm2")
print(f"width = {width:.0f} nm; film thickness = {film:.0f} nm")
print(f"transfer length = {lam:.1f} nm")
print(f"long-contact floor Z = {Z:.1f} ohm")

thermal_volt = const.k * temperature / const.e
drive = current * Z / thermal_volt
for x in cases:
    L = x * lam
    R1, V1, _ = ladder(L, 4000)
    R2, V2, I2 = ladder(2 * L, 8000)
    share = I2[4000:].sum()
    end_voltage = V1[-1] / R1
    gain = 1 - R2 / R1
    # The ladder differs from the continuum only at second order in cell size.
    assert abs(R1 / coth_law(L) - 1) < 1e-5
    assert abs(R2 / coth_law(2 * L) - 1) < 1e-5
    assert abs(R2 / R1 - doubling_law(x)) < 1e-5
    assert R2 / R1 > 0.5
    assert abs(gain - 1 / (2 * np.cosh(x)**2)) < 1e-5
    assert abs(share - 1 / (2 * np.cosh(x))) < 1e-5
    assert abs(end_voltage - 1 / np.cosh(x)) < 1e-5
    assert abs(gain - share * end_voltage) < 1e-5
    profile = np.cosh(x * (1 - (np.arange(4000) + 0.5) / 4000)) / np.sinh(x)
    assert np.max(np.abs(V1 / Z - profile)) < 1e-5 * R1 / Z

    D1, D2 = film_2d(L), film_2d(2 * L)
    # Finite vertical conductivity can only add resistance.
    assert 0 < D1 / R1 - 1 < 0.01 and 0 < D2 / R2 - 1 < 0.01

    # Averaging polarities removes the first nonlinear term at small drive.
    weak = (diode_resistance(x, 1e-3, 1) + diode_resistance(x, 1e-3, -1)) / 2
    assert abs(weak * Z / R1 - 1) < 1e-4
    F1, F2 = (diode_resistance(k * x, drive, 1) for k in (1, 2))
    B1, B2 = (diode_resistance(k * x, drive, -1) for k in (1, 2))
    assert F1 * Z < R1 < B1 * Z and F2 * Z < R2 < B2 * Z

    print(f"Contact L = {x:.1f} transfer lengths = {L:.0f} nm")
    print(f" R(L) = {coth_law(L):.1f} ohm; R(2L) = {coth_law(2*L):.1f} ohm")
    print(f" area-law R(L) = {rho_c/(width*L):.1f} ohm")
    print(f" R(2L)/R(L) = {doubling_law(x):.4f}; gain = {100*gain:.2f} %")
    print(f" added-half current share = {100*share:.2f} %")
    print(f" old end/front voltage = {end_voltage:.4f}")
    print(f" 2D film: R(L) = {D1:.1f} ohm; R(2L) = {D2:.1f} ohm")
    print(f" 2D film: R(2L)/R(L) = {D2/D1:.4f}")
    print(f" front voltage at test current = {1e3*current*R1:.2f} mV")
    print(f" diode R(2L)/R(L): forward {F2/F1:.4f}, reverse {B2/B1:.4f}")

# Limits for short and long contacts.
short = 0.2 * lam
R_short = ladder(short, 4000)[0]
two_terms = rho_c / (width * short) + sheet * short / (3 * width)
assert abs(R_short - two_terms) < 0.3   # next series term is about 0.2 ohm
R_long = ladder(10 * lam, 10000)[0]
assert abs(R_long / Z - 1) < 1e-5

# Length needed to halve R, and the length beyond which halving is impossible.
halving = lam * np.arctanh(2 * np.tanh(0.2))
assert abs(ladder(halving, 4000)[0] / R_short - 0.5) < 1e-5
limit = np.arctanh(0.5)
assert R_long < ladder((limit - 0.01) * lam, 4000)[0] / 2
assert R_long > ladder((limit + 0.01) * lam, 4000)[0] / 2
near_floor = np.arctanh(1 / 1.1)
assert abs(ladder(near_floor * lam, 4000)[0] / R_long - 1.1) < 1e-4
print("Design limits")
print(f"short-contact two-term R = {two_terms:.1f} ohm")
print(f"length that halves R of 20 nm contact = {halving:.2f} nm")
print(f"halving impossible above L/lam = {limit:.4f}")
print(f"within 10 % of floor at L/lam = {near_floor:.3f}")

# Metal resistance for the longest pair of contacts.
metal_sheet = metal_resistivity / (metal_thickness * 1e-7)
extra_300, extra_600 = (metal_extra(k * lam, metal_sheet) for k in (3, 6))
assert 0 < extra_300 < metal_sheet * 3 * lam / width
assert 0 < extra_600 < metal_sheet * 6 * lam / width
saving = coth_law(3 * lam) - coth_law(6 * lam)
print("Neglected effects")
print(f"Mo resistivity = {metal_resistivity:.1e} ohm cm")
print(f"Mo thickness = {metal_thickness:.0f} nm")
print(f"Mo sheet resistance = {metal_sheet:.2f} ohm/sq")
print(f"Mo adds {extra_300:.2f} ohm at 300 nm, {extra_600:.2f} at 600 nm")
print(f"ideal saving from 300 to 600 nm = {saving:.2f} ohm")
print(f"test current = {current*1e6:.1f} uA; kT/e = {thermal_volt*1e3:.2f} mV")

# A changed contact resistivity moves a fixed 100 nm contact along the curve.
for factor in (0.5, 2.0):
    print(f"100 nm, rho_c x {factor:.1f}: R(2L)/R(L) = "
          f"{doubling_law(100.0/(lam*np.sqrt(factor))):.4f}")

# Mean free path: k_F times mobility in atomic units, and v_F*tau in SI.
mu_si = mobility * 1e-4
density = 1 / (const.e * mu_si * sheet * film * 1e-9)
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
bohr = const.physical_constants["Bohr radius"][0]
mu_atomic = mu_si * const.hbar / (const.e * bohr**2)
path_nm = k_fermi * bohr * mu_atomic * bohr * 1e9
mass = mass_ratio * const.m_e
path_si = (const.hbar * k_fermi / mass) * (mu_si * mass / const.e) * 1e9
assert abs(path_nm / path_si - 1) < 1e-6
fermi_ev = (const.hbar * k_fermi)**2 / (2 * mass * const.e)
assert path_nm < 0.1 * short and fermi_ev > 3 * thermal_volt
print(f"mobility = {mobility:.0f} cm2/Vs; mass ratio = {mass_ratio:.1f}")
print(f"carrier density = {density*1e-6:.2e} cm-3")
print(f"mean free path = {path_nm:.2f} nm")
print(f"Fermi energy = {fermi_ev:.3f} eV; T = {temperature:.0f} K")
print("every check passed")
```

Output:

```
Rough inputs, Mo on In2O3
sheet resistance = 10000 ohm/sq
contact resistivity = 1.0e-06 ohm cm2
width = 1000 nm; film thickness = 10 nm
transfer length = 100.0 nm
long-contact floor Z = 1000.0 ohm
Contact L = 0.2 transfer lengths = 20 nm
 R(L) = 5066.5 ohm; R(2L) = 2631.9 ohm
 area-law R(L) = 5000.0 ohm
 R(2L)/R(L) = 0.5195; gain = 48.05 %
 added-half current share = 49.02 %
 old end/front voltage = 0.9803
 2D film: R(L) = 5082.4 ohm; R(2L) = 2640.1 ohm
 2D film: R(2L)/R(L) = 0.5195
 front voltage at test current = 5.07 mV
 diode R(2L)/R(L): forward 0.5430, reverse 0.4911
Contact L = 1.0 transfer lengths = 100 nm
 R(L) = 1313.0 ohm; R(2L) = 1037.3 ohm
 area-law R(L) = 1000.0 ohm
 R(2L)/R(L) = 0.7900; gain = 21.00 %
 added-half current share = 32.40 %
 old end/front voltage = 0.6481
 2D film: R(L) = 1316.4 ohm; R(2L) = 1039.3 ohm
 2D film: R(2L)/R(L) = 0.7895
 front voltage at test current = 1.31 mV
 diode R(2L)/R(L): forward 0.7961, reverse 0.7836
Contact L = 3.0 transfer lengths = 300 nm
 R(L) = 1005.0 ohm; R(2L) = 1000.0 ohm
 area-law R(L) = 333.3 ohm
 R(2L)/R(L) = 0.9951; gain = 0.49 %
 added-half current share = 4.97 %
 old end/front voltage = 0.0993
 2D film: R(L) = 1006.7 ohm; R(2L) = 1001.7 ohm
 2D film: R(2L)/R(L) = 0.9950
 front voltage at test current = 1.00 mV
 diode R(2L)/R(L): forward 0.9952, reverse 0.9949
Design limits
short-contact two-term R = 5066.7 ohm
length that halves R of 20 nm contact = 41.74 nm
halving impossible above L/lam = 0.5493
within 10 % of floor at L/lam = 1.522
Neglected effects
Mo resistivity = 1.0e-05 ohm cm
Mo thickness = 50 nm
Mo sheet resistance = 2.00 ohm/sq
Mo adds 0.34 ohm at 300 nm, 0.90 at 600 nm
ideal saving from 300 to 600 nm = 4.96 ohm
test current = 1.0 uA; kT/e = 25.85 mV
100 nm, rho_c x 0.5: R(2L)/R(L) = 0.8946
100 nm, rho_c x 2.0: R(2L)/R(L) = 0.6854
mobility = 30 cm2/Vs; mass ratio = 0.2
carrier density = 2.08e+19 cm-3
mean free path = 1.68 nm
Fermi energy = 0.138 eV; T = 300 K
every check passed
```
